# Van der Waals repulsion between unlike bodies across an intermediate liquid

**Q.** An oxide particle in a cleaning bath drifts towards a fluoropolymer wall. Every molecule attracts every other by dispersion forces, so the particle must be attracted too. The liquid can weaken the pull, but how could it reverse it?

**A.** Your premise about molecules can stand; the conclusion does not follow. When the particle moves towards the wall, liquid moves away from it. Give each site $i$ of a lattice a coupling $c_i$, and each pair the attraction $-c_ic_j/r_{ij}^6$. Write $c_i=c_3+\delta_i$, with $c_3$ for the liquid:

$$c_ic_j=c_3^2+c_3(\delta_i+\delta_j)+\delta_i\delta_j .$$

The first term is constant. The second sums to the same value wherever a body sits in a uniform liquid. Only the last depends on the separation of the bodies, so their interaction is proportional to $-(c_1-c_3)(c_2-c_3)$. It is positive if $c_3$ lies between $c_1$ and $c_2$. For a particle with $c_1>c_3>c_2$, exchanging liquid neighbours for wall costs energy in proportion to $c_1(c_3-c_2)$. The displaced liquid makes the opposite exchange and regains only $c_3(c_3-c_2)$.

A direct sum over all pairs on a periodic lattice of $8^3$ sites shows this. Two cubes of $2^3$ sites are brought from a gap of two sites into contact. With $c_1=1.8$, $c_2=0.6$, $c_3=1$ the energy rises by 1.733 units. With $c_3=0$ it falls by 5.848. The ratio is $(0.8)(-0.4)/(1.8\times0.6)=-0.296$, as the factors require.

**Q.** Real dispersion forces are not pairwise sums. Does the sign survive?

**A.** Take two thick, flat, isotropic, nonmagnetic bodies 1 and 2, separated by liquid 3 of thickness $d$. The liquid exchanges freely with a reservoir at temperature $T$. Nonretarded means that the light travel time across the gap is negligible, so the potential obeys Laplace's equation. For wave number $k$ along the surfaces it is

$$\phi\propto\begin{cases}a\,e^{kz}&z<0\ \text{(body 1)}\\ b\,e^{-kz}+c\,e^{kz}&0<z<d\\ f\,e^{-kz}&z>d\ \text{(body 2)}.\end{cases}$$

Both $\phi$ and $\varepsilon\,\partial\phi/\partial z$ are continuous. At $z=0$, $a=b+c$ and $\varepsilon_1a=\varepsilon_3(c-b)$. Eliminating $a$ gives

$$b=-\Delta_{13}c,\qquad \Delta_{j3}=\frac{\varepsilon_j-\varepsilon_3}{\varepsilon_j+\varepsilon_3}.$$

At $z=d$, eliminating $f$ gives $\varepsilon_3(ce^{kd}-be^{-kd})=-\varepsilon_2(ce^{kd}+be^{-kd})$, hence $c=-\Delta_{23}e^{-2kd}b$. Both relations hold with $b\neq0$ when

$$D(\omega)=1-\Delta_{13}\Delta_{23}e^{-2kd}=0 .$$

These are the coupled surface modes of the gap.

**Q.** How do mode frequencies become a force?

**A.** Each mode is a harmonic oscillator. Its partition function is $\sum_m e^{-(m+1/2)x}=1/[2\sinh(x/2)]$ with $x=\hbar\omega/kT$, where $kT$ is the thermal energy, so its free energy is $kT\ln[2\sinh(x/2)]$.

First let every medium be a set of lossless oscillators, $\varepsilon=1+\sum_s C_s\omega_s^2/(\omega_s^2-\omega^2)$ with $C_s>0$. Then $D$ is a ratio of polynomials in $\omega^2$. Its zeros are the modes $\omega_j$ at gap $d$. Its poles, where $\varepsilon_1+\varepsilon_3=0$ or $\varepsilon_2+\varepsilon_3=0$, are the modes $\omega_j^\infty$ at infinite gap. Since $D\to1$ at high frequency,

$$D(i\xi)=\prod_j\frac{\xi^2+\omega_j^2}{\xi^2+(\omega_j^\infty)^2}.$$

Now use $2\sinh(x/2)=x\prod_{n\ge1}[1+x^2/(2\pi n)^2]$ and set $\xi_n=2\pi nkT/\hbar$, so that $x^2/(2\pi n)^2=\omega^2/\xi_n^2$. The change in free energy is

$$kT\sum_j\Big[\ln\frac{\omega_j}{\omega_j^\infty}+\sum_{n\ge1}\ln\frac{\xi_n^2+\omega_j^2}{\xi_n^2+(\omega_j^\infty)^2}\Big]=kT{\sum_{n\ge0}}'\ln D(i\xi_n).$$

The prime halves $n=0$, because $\ln(\omega_j/\omega_j^\infty)$ is half the logarithm of the squares.

Absorption needs no new formula. Causality gives

$$\varepsilon(i\xi)=1+\frac2\pi\int_0^\infty\frac{\omega\,\varepsilon''(\omega)}{\omega^2+\xi^2}\,d\omega ,$$

where $\varepsilon''\ge0$ for a passive medium. This is a continuum of the same oscillators with positive strengths. It also shows that $\varepsilon(i\xi)$ is real and at least 1, so $|\Delta_{j3}|<1$ for finite responses.

**Q.** And the sum over $k$?

**A.** Per unit area, $\int d^2k/(2\pi)^2=\int k\,dk/2\pi$. Put $u=2kd$ and $x_n=\Delta_{13}\Delta_{23}$ at $i\xi_n$:

$$G=\frac{kT}{8\pi d^2}{\sum_n}'\int_0^\infty u\ln(1-x_ne^{-u})\,du .$$

Expand $\ln(1-y)=-\sum_m y^m/m$ and use $\int_0^\infty ue^{-mu}du=1/m^2$. The integral is $-\sum_m x_n^m/m^3\equiv-\mathrm{Li}_3(x_n)$. Therefore

$$G=-\frac{A}{12\pi d^2},\qquad A=\frac32kT{\sum_n}'\mathrm{Li}_3(\Delta_{13}\Delta_{23}),\qquad P=-\frac{dG}{dd}=-\frac{A}{6\pi d^3}.$$

Positive $P$ pushes the bodies apart. For $0<x<1$ every term of $\mathrm{Li}_3$ is positive. For $-1<x<0$ the series alternates with shrinking terms and starts negative, so its sum is negative. Each frequency thus repels when $\varepsilon_3$ lies strictly between $\varepsilon_1$ and $\varepsilon_2$ there. If this holds at all contributing $\xi_n$, then $A<0$ and the bodies repel.

**Q.** Then where is my rule right?

**A.** For like bodies the product is $\Delta_{13}^2\ge0$, so they attract in any liquid that differs from them. Across vacuum $\varepsilon_3=1$ lies below both responses, and unlike bodies attract as well. Both statements belong to this model.

**Q.** Put numbers on my particle.

**A.** Let its radius be $R=50$ nm, its gap 2 nm and the temperature 298 K, so $kT=25.68$ meV, or 4.11 zJ. I use $\varepsilon(i\xi)=1+\sum C/(1+\xi^2/E^2)$, with $\xi$ as an energy:

- oxide: $C=2$ at $E=13$ eV, and 7 at 0.06 eV;
- solvent: 1.25 at 11.5 eV, and 0.30 at 0.12 eV;
- polymer: 0.85 at 12 eV, and 0.15 at 0.10 eV.

The static responses are 10, 2.55 and 2, so

$$\Delta_{13}\Delta_{23}=\frac{7.45}{12.55}\times\frac{-0.55}{4.55}=-0.0718 .$$

Here $\mathrm{Li}_3=-0.0711$, and the halved term gives $\tfrac34(-0.0711)kT=-0.22$ zJ. At 10 eV the product is still negative, $-0.0090$. The ordering holds at every frequency summed, up to 3.2 keV, and the total is $A=-8.5$ zJ $=-2.07\,kT$. Half of it comes from below 8.2 eV and 95% from below 34 eV. Across vacuum the same pair has $A=+74$ zJ.

The mode picture can be checked separately. At $2kd=1$, finding the real mode frequencies and adding their free energies gives a rise of 13.0323 meV; the sum over imaginary frequencies gives the same. Of this, 13.0015 meV is zero-point energy.

A flat wall would feel

$$P=\frac{8.52\times10^{-21}\ \mathrm J}{6\pi(2\times10^{-9}\ \mathrm m)^3}=56\ \mathrm{kPa}.$$

Let $D$ now denote the closest gap between sphere and wall. For $R\gg D$, the local gap at distance $r$ from the axis is $D+r^2/2R$. Adding flat rings gives $F=\int P\,2\pi r\,dr=2\pi R\,G(D)=-AR/(6D^2)$, and integrating from $D$ to infinity gives $W=-AR/(6D)$. Hence $F=18$ pN and

$$W=\frac{8.52\times50}{6\times2}\ \mathrm{zJ}=35.5\ \mathrm{zJ}=8.6\,kT .$$

**Q.** Can I choose the liquid by its visible refractive index?

**A.** That samples one part of the response, and it can mislead. Move the solvent's main resonance from 11.5 to 7 eV at the same strength. Its index at 2.1 eV is then 1.54, between 1.37 for the polymer and 1.75 for the oxide, yet $A=+3.8$ zJ without retardation. The static response alone is no safer a guide. Hold the bodies fixed and make the solvent polar, adding 37.5 to its static response by slow relaxation. The static term becomes attractive, $+1.8$ zJ, but the nonretarded total remains repulsive, $-6.5$ zJ. (With retardation, treated below, the interaction energy changes sign at a gap of about 30 nm, because the static term outlasts the others.) So the ordering at all frequencies is sufficient, not necessary. A static term is at most $\tfrac34kT\,\mathrm{Li}_3(1)=0.90\,kT$; a weaker dispersion repulsion than this could be overturned.

An intermediate static response is not enough either. Raise the original solvent's ultraviolet strength to a hypothetical 2.8. Its static value, 4.1, still lies between 2 and 10, yet $A=+17$ zJ. Lower the strength to 0.5 and the liquid falls below both bodies: $A=+20$ zJ.

**Q.** My bath is water.

**A.** Then this model predicts attraction, $A=+5.4$ zJ, of which 2.6 zJ is static. The size is uncertain, because water and the polymer nearly match in the ultraviolet: a water strength of 0.78 at 13 eV gives $+3.2$ zJ, and only $+0.7$ zJ if ions screen the static term completely. The water-like liquid has a static response above both bodies and an electronic strength, 0.75, below both.

Its sum contains about 13,770 repulsive terms out of 20,001, which shows why the word "contributing" matters. One is $n=1$. The rest lie above about 1 keV. There the polymer's oscillators exceed the liquid's by $5.2/\xi^2$ ($\xi$ in eV), while the Debye relaxation term, $74/(1+\xi/E_D)$ with $E_D=7\times10^{-5}$ eV, leaves $0.0052/\xi$. The two cross near 1000 eV. That slow tail is an artefact of relaxation without inertia. Above the crossing each product is below $3\times10^{-11}$ in size, so those terms together contribute less than $10^{-6}kT$.

**Q.** Does retardation restore the attraction at larger gaps?

**A.** Not under this ordering. Let $q=\xi/c$, with $c$ now the speed of light, and $\kappa_j^2=k^2+\varepsilon_jq^2$. The two polarizations reflect with

$$r_j^{\rm TM}=\frac{\varepsilon_j\kappa_3-\varepsilon_3\kappa_j}{\varepsilon_j\kappa_3+\varepsilon_3\kappa_j},\qquad r_j^{\rm TE}=\frac{\kappa_3-\kappa_j}{\kappa_3+\kappa_j}.$$

The TE sign is opposite to that of $\varepsilon_j-\varepsilon_3$. For TM,

$$\varepsilon_j^2\kappa_3^2-\varepsilon_3^2\kappa_j^2=(\varepsilon_j-\varepsilon_3)\big[(\varepsilon_j+\varepsilon_3)\kappa_3^2-\varepsilon_3^2q^2\big],$$

and the bracket is positive because $\kappa_3^2\ge\varepsilon_3q^2$. Both products $r_1r_2$ are therefore negative or zero. Each contribution $\ln(1+|r_1r_2|e^{-2\kappa_3d})$ falls with $d$, which means repulsion.

It does get weaker. The effective $A$, defined as $-12\pi d^2G$, is $-7.6$ zJ at 2 nm, $-4.6$ at 10 nm and $-0.8$ at 100 nm. The scale is $\hbar c/(2\sqrt{\varepsilon_3}E)=8.9$ nm at the half-contribution energy $E=8.2$ eV. Since $W$ collects force from all larger gaps, it drops from 8.6 to 6.0 $kT$.

**Q.** Would a real particle stay off the wall?

**A.** The parameters are round values chosen for illustration, not fitted spectra. The solvent's main resonance energy matters: at the same strength, a value below about 9.9 eV would put the liquid below the polymer at high frequency, and those terms would attract. At 9 eV the total is still repulsive but weaker, $A=-3.6$ zJ; at 7 eV it is attractive, $+3.8$ zJ. These are nonretarded values; with retardation the effective $A$ of the 7 eV solvent is $+2.6$ zJ at 2 nm but $-0.65$ zJ at 10 nm. Changing the solvent's ultraviolet strength to 1.15 or 1.35 gives $-7.1$ or $-9.4$ zJ. Other assumptions enter too:

- **Curvature.** Summing volume elements of the sphere, each with energy density $-A/(6\pi z^3)$ at height $z$, multiplies the Derjaguin energy by 0.86. This correction and retardation both act on the distant part, so their factors should not simply be multiplied: the same sum with the retarded interaction gives 5.6 $kT$, where multiplying would give 5.2 $kT$.
- **Ions.** They can screen the static term. Removing it completely leaves $-8.3$ zJ.
- **Trace water.** For a film $L$ of thickness $t$ on the oxide, the same matching replaces $\Delta_{13}$ by $(\Delta_{L3}+\rho)/(1+\Delta_{L3}\rho)$, where $\rho=\Delta_{1L}e^{-2kt}$. With $t=0.3$ nm and the 2 nm gap measured from the film, $A$ becomes $-5.3$ zJ. Such a film is about one molecule thick, so giving it the response of bulk water is only a rough guide.
- **Stray charge.** A wide wall patch with $\sigma=0.001$ µC/cm² produces a field $\sigma/[\varepsilon_0(\varepsilon_2+\varepsilon_3)]$. Ten elementary charges, treated as a point, feel only 0.4 pN from this field, but over 50 nm the work is 4.8 $kT$. With opposite signs this attraction is comparable with the repulsive energy at 2 nm. The estimate leaves out the charges' own images in the wall.

Molecular layering of the solvent, roughness and elastic deformation lie outside the continuum model. For a dry, nearly uncharged system with this spectral ordering, the model supports choosing such a solvent to reduce adhesion to the wall. It also predicts that two oxide particles in that solvent attract each other. The numerical output below gives most of the values with more digits.

## Computed values

```
temperature: 298 K
thermal energy kT: 25.68 meV
first nonzero imaginary frequency: 0.1614 eV
oxide oscillators: 2 at 13 eV, 7 at 0.06 eV; Debye 0 at 1 eV
polymer oscillators: 0.85 at 12 eV, 0.15 at 0.1 eV; Debye 0 at 1 eV
solvent oscillators: 1.25 at 11.5 eV, 0.3 at 0.12 eV; Debye 0 at 1 eV
water-like oscillators: 0.75 at 12.5 eV, 3 at 0.05 eV; Debye 74 at 7e-05 eV
polar solvent oscillators: 1.25 at 11.5 eV, 0.3 at 0.12 eV; Debye 37.5 at 0.0001 eV
at 0.000 eV: eps oxide 10.0000, solvent 2.5500, polymer 2.0000, product -0.07176
at 0.161 eV: eps oxide 3.8501, solvent 2.3566, polymer 1.8915, product -0.02635
at 10.004 eV: eps oxide 2.2564, solvent 1.7116, polymer 1.5015, product -0.00898
lattice approach energy, liquid between: 1.733 pair units
lattice approach energy, like bodies: -3.466 pair units
lattice approach energy, vacuum: -5.848 pair units
mode free-energy shift at 2kd=1: 13.0323 meV
same from imaginary frequencies: 13.0323 meV
zero-point part of shift: 13.0015 meV
Hamaker constant A, solvent: -8.519 zJ
A in thermal units: -2.071 kT
zero-frequency part of A: -0.2195 zJ
A without zero-frequency part: -8.3 zJ
half of A comes from below: 8.229 eV
95 percent of A comes from below: 34.37 eV
retardation length: 8.87 nm
A across vacuum: 73.79 zJ
A, water-like liquid: 5.36 zJ
its zero-frequency part: 2.551 zJ
its number of repulsive terms: 1.377e+04
A, polar solvent: -6.501 zJ
its zero-frequency part: 1.815 zJ
A for solvent UV strength 0.5: 19.55 zJ
A for solvent UV strength 1.15: -7.122 zJ
A for solvent UV strength 1.35: -9.377 zJ
A for solvent UV strength 2.8: 16.86 zJ
gap: 2 nm
particle radius: 50 nm
flat-wall pressure (positive repels): 56.49 kPa
particle force (positive repels): 17.75 pN
particle energy, Derjaguin: 8.628 kT
particle energy with retardation: 5.99 kT
curvature factor on energy: 0.8623
retarded A at 2 nm: -7.647 zJ
retarded A at 10 nm: -4.564 zJ
retarded A at 100 nm: -0.8164 zJ
water film thickness: 0.3 nm
A with water film on oxide: -5.294 zJ
stray charges on particle: 10 e
wall charge: 0.001 uC/cm2
stray-charge force size: 0.398 pN
stray-charge work over one radius: 4.83 kT
```
